# Why the activity of a two-step catalytic cycle is a volcano: test program

```python
"""
Volcano curve of the two-step cycle  A(g) + * <-> A*,  A* <-> P(g) + *.

Result under test: ln(turnover) is concave in the binding energy E; its slopes
in units of 1/kT are +alpha2 (strong binding) and -alpha1 or -(1-alpha2) (weak
binding) when no product is present; the peak moves with pressure and
temperature as given by weighted averages of the slopes.

E       energy of A(g) + * -> A* (eV, negative = bound)
dE      energy of A(g) -> P(g) (eV)
Barriers: Ea1 = e1 + alpha1*E,  Ea2 = e2 + alpha2*(dE - E)
Pressures are relative to 1 bar; entropies are in eV/K.
The reference side solves the site balance numerically and differentiates it.
"""
from collections import namedtuple
from mpmath import mp, mpf
from scipy.constants import physical_constants, N_A, e as e_charge

mp.dps = 40
KB = mpf(physical_constants["Boltzmann constant in eV/K"][0])
KB_OVER_H = mpf(physical_constants["Boltzmann constant in Hz/K"][0])

S_ACT1 = mpf("-0.0012")   # activation entropy of adsorption
S_ACT2 = mpf("0")         # activation entropy of product release
S_ADS = mpf("-0.0015")    # entropy of adsorption of A
S_TOTAL = mpf("0")        # entropy of A(g) -> P(g)

Family = namedtuple("Family", "alpha1 alpha2 e1 e2 dE")


def family(*values):
    return Family(*[mpf(v) for v in values])


main = family("0.4", "0.3", "0.7", "0.8", "-1.0")
mixed = family("0.4", "0.3", "0.5", "0.9", "-1.0")
equilibrated = family("0.4", "0.3", "0.4", "1.3", "-1.0")
inhibited = family("0.4", "0.3", "1.1", "0.9", "-0.2")
no_bep2 = family("0.4", "0", "0.7", "0.8", "-1.0")


def barriers(E, fam):
    """Barriers of: adsorption, release, desorption of A, readsorption of P."""
    ea1 = fam.e1 + fam.alpha1 * E
    ea2 = fam.e2 + fam.alpha2 * (fam.dE - E)
    return ea1, ea2, ea1 - E, ea2 - (fam.dE - E)


def frequencies(E, T, pA, pP, fam):
    """k1*pA, k2, k_minus1, k_minus2*pP in 1/s."""
    entropies = (S_ACT1, S_ACT2, S_ACT1 - S_ADS,
                 S_ACT2 - (S_TOTAL - S_ADS))
    pressures = (pA, 1, 1, pP)
    return [KB_OVER_H * T * p * mp.exp(s / KB - b / (KB * T))
            for b, s, p in zip(barriers(E, fam), entropies, pressures)]


def steady_state(E, T, pA, pP, fam):
    """Net turnover and coverage from the linear site-balance equations."""
    ads, rel, des, read = frequencies(E, T, pA, pP, fam)
    balance = mp.matrix([[ads + read, -(des + rel)], [1, 1]])
    bare, covered = mp.lu_solve(balance, mp.matrix([0, 1]))
    return rel * covered - read * bare, covered


def log_rate(E, T, pA, pP, fam):
    return mp.log(steady_state(E, T, pA, pP, fam)[0])


def slope(E, T, pA, pP, fam):
    """Numerical d ln(turnover) / d(E/kT)."""
    h = mpf("1e-10")
    return KB * T * (log_rate(E + h, T, pA, pP, fam)
                     - log_rate(E - h, T, pA, pP, fam)) / (2 * h)


def peak(T, pA, pP, fam):
    low, high = mpf(-2), mpf(1)
    assert slope(low, T, pA, pP, fam) > 0 > slope(high, T, pA, pP, fam)
    for _ in range(60):
        middle = (low + high) / 2
        if slope(middle, T, pA, pP, fam) > 0:
            low = middle
        else:
            high = middle
    return (low + high) / 2


def weights_and_sigma(E, T, pA, pP, fam):
    freq = frequencies(E, T, pA, pP, fam)
    total = sum(freq)
    sigma = (fam.alpha2, -fam.alpha1, -(1 - fam.alpha2), 1 - fam.alpha1)
    return [x / total for x in freq], sigma


def close(a, b, rel=1e-5, absolute=1e-12):
    return abs(a - b) <= rel * abs(b) + absolute


T0, P0 = mpf(500), mpf(1)
kT = KB * T0

# Turnover formula, slope formula, concavity and positive barriers.
for fam, start in ((main, "-1.70"), (inhibited, "-1.45")):
    grid = [mpf(start) + mpf("0.05") * i for i in range(51)]
    values = []
    for E in grid:
        assert min(barriers(E, fam)) > 0
        ads, rel, des, read = frequencies(E, T0, P0, P0, fam)
        gamma = mp.exp((fam.dE - T0 * S_TOTAL) / kT)
        formula = ads * rel * (1 - gamma) / (ads + rel + des + read)
        rate = steady_state(E, T0, P0, P0, fam)[0]
        assert close(rate, formula, 1e-15)
        w, sigma = weights_and_sigma(E, T0, P0, P0, fam)
        predicted = sum(s * x for s, x in zip(sigma, w))
        assert close(slope(E, T0, P0, P0, fam), predicted, 1e-10)
        values.append(mp.log(rate))
    for i in range(1, len(values) - 1):
        assert values[i - 1] - 2 * values[i] + values[i + 1] < 0

# Limiting slopes; tolerances allow for the small minority terms.
leg_points = [("strong", mpf("-1.7"), main.alpha2),
              ("weak, irreversible", mpf("-0.5"), -main.alpha1),
              ("weak, equilibrated", mpf("1.1"), -(1 - main.alpha2))]
leg_slopes = []
for name, E, limit in leg_points:
    value = slope(E, T0, P0, 0, main)
    assert abs(value - limit) < 0.01
    leg_slopes.append(value)
inhibited_slope = slope(mpf("-1.45"), T0, P0, P0, inhibited)
assert abs(inhibited_slope - (1 - inhibited.alpha1)) < 0.01

# Bend of the weak leg: desorption of A and release of P are equally fast.
bend = ((main.e1 - main.e2 - main.alpha2 * main.dE
         - T0 * (S_ACT1 - S_ADS - S_ACT2))
        / (1 - main.alpha1 - main.alpha2))
middle_slope = -(main.alpha1 + 1 - main.alpha2) / 2
assert abs(slope(bend, T0, P0, 0, main) - middle_slope) < 1e-3

# Control: with no product present, there is no peak unless Ea2 depends on
# the binding energy.
for i in range(29):
    E = mpf("-1.7") + mpf("0.1") * i
    assert min(barriers(E, no_bep2)) > 0
    assert slope(E, T0, P0, 0, no_bep2) < 0


def order_in_A(E):
    h = mpf("1e-8")
    return (log_rate(E, T0, P0 * mp.exp(h), 0, main)
            - log_rate(E, T0, P0 * mp.exp(-h), 0, main)) / (2 * h)


order_strong, order_weak = order_in_A(mpf("-1.7")), order_in_A(mpf("-0.5"))
assert abs(order_strong) < 0.01 and abs(order_weak - 1) < 0.01

# Peak shifts: finite displacement of the numerical peak against formulas.
results = {}
cases = (("main", main, mpf(0)), ("mixed", mixed, mpf(0)),
         ("equilibrated", equilibrated, mpf(0)),
         ("inhibited", inhibited, P0))
for name, fam, pP in cases:
    top = peak(T0, P0, pP, fam)
    bars = barriers(top, fam)
    assert min(bars) > 0
    w, sigma = weights_and_sigma(top, T0, P0, pP, fam)
    variance = sum(s * s * x for s, x in zip(sigma, w))
    step, dT = mpf("1e-3"), mpf("0.01")
    by_pA = (peak(T0, P0 * mp.exp(step), pP, fam)
             - peak(T0, P0 * mp.exp(-step), pP, fam)) / (2 * step)
    by_T = (peak(T0 + dT, P0, pP, fam)
            - peak(T0 - dT, P0, pP, fam)) / (2 * dT)
    assert close(by_pA, kT * fam.alpha2 * w[0] / variance)
    assert close(by_T, sum(s * x * b for s, x, b in zip(sigma, w, bars))
                 / (T0 * variance))
    f = (1 - fam.alpha2) * w[2] / (fam.alpha2 * w[0])
    if pP == 0:
        total = fam.alpha2 + (1 - f) * fam.alpha1 + f * (1 - fam.alpha2)
        assert close(by_pA, kT / total)
        assert close(by_T, -((1 - f) * bars[1] + f * bars[2] - bars[0])
                     / (T0 * total))
    else:
        by_pP = (peak(T0, P0, pP * mp.exp(step), fam)
                 - peak(T0, P0, pP * mp.exp(-step), fam)) / (2 * step)
        assert close(by_pP, kT * (1 - fam.alpha1) * w[3] / variance)
        assert by_pP > 0
    assert by_pA > 0 > by_T
    rate, covered = steady_state(top, T0, P0, pP, fam)
    results[name] = (top, covered, f, by_pA, by_T, rate, bars)
assert 0.1 < results["mixed"][2] < 0.9


def closed_irreversible(T, pA, fam):
    return (fam.e2 + fam.alpha2 * fam.dE - fam.e1 + T * (S_ACT1 - S_ACT2)
            + KB * T * mp.log(fam.alpha2 * pA / fam.alpha1)) \
        / (fam.alpha1 + fam.alpha2)


def closed_equilibrated(T, pA, fam):
    return T * S_ADS + KB * T * mp.log(pA * fam.alpha2 / (1 - fam.alpha2))


moved = {}
for label, T, pA in (("500 K, 1 bar", T0, P0), ("500 K, 10 bar", T0, 10 * P0),
                     ("550 K, 1 bar", mpf(550), P0)):
    top_main = peak(T, pA, 0, main)
    top_eq = peak(T, pA, 0, equilibrated)
    assert abs(top_main - closed_irreversible(T, pA, main)) < 1e-4
    assert abs(top_eq - closed_equilibrated(T, pA, equilibrated)) < 1e-4
    moved[label] = (top_main, top_eq)
coverage_main = main.alpha1 / (main.alpha1 + main.alpha2)
assert abs(results["main"][1] - coverage_main) < 1e-3
assert abs(results["equilibrated"][1] - (1 - equilibrated.alpha2)) < 1e-3
peak_without_product = peak(T0, P0, 0, inhibited)
assert results["inhibited"][0] > peak_without_product

# Output
print(f"T = {float(T0):.0f} K, pA = {float(P0):.0f} bar, kT = {float(kT):.5f} eV")
print(f"entropies (meV/K): activation 1 {float(S_ACT1*1000):.1f}, "
      f"activation 2 {float(S_ACT2*1000):.1f}, "
      f"adsorption {float(S_ADS*1000):.1f}, total {float(S_TOTAL*1000):.1f}")
for name, fam, pP in cases:
    print(f"{name}: alpha1 {float(fam.alpha1):.1f}, alpha2 {float(fam.alpha2):.1f}, "
          f"e1 {float(fam.e1):.1f}, e2 {float(fam.e2):.1f}, "
          f"dE {float(fam.dE):.1f} eV, pP {float(pP):.0f} bar")
print("main family, no product: E (eV), turnover (1/s), coverage")
for text in ("-1.7", "-1.4", "-1.1", "-0.8", "-0.5", "0.2", "1.1"):
    rate, covered = steady_state(mpf(text), T0, P0, 0, main)
    print(f"  {text:>5}  {float(rate):.3e}  {float(covered):.3e}")
for (name, E, limit), value in zip(leg_points, leg_slopes):
    print(f"slope {name}, E = {float(E):.1f} eV: {float(value):.4f} per kT, "
          f"limit {float(limit):.1f} = "
          f"{float(limit/(kT*mp.log(10))):.2f} decades/eV")
print(f"bend of weak leg: E = {float(bend):.4f} eV")
print(f"inhibited family, strong slope at -1.45 eV: {float(inhibited_slope):.4f} per kT")
print(f"order in A: strong leg {float(order_strong):.5f}, "
      f"weak leg {float(order_weak):.5f}")
for name, (top, cov, f, by_pA, by_T, rate, bars) in results.items():
    print(f"{name} peak: E* = {float(top):.4f} eV, coverage {float(cov):.4f}, "
          f"turnover {float(rate):.3e} 1/s")
    if name != "inhibited":
        print(f"  equilibrated share f = {float(f):.5f}")
    print(f"  dE*/dln pA = {float(by_pA):.5f} eV, "
          f"dE*/dT = {float(by_T*1000):.4f} meV/K")
    print(f"  barriers (eV): Ea1 {float(bars[0]):.4f}, Ea2 {float(bars[1]):.4f}, "
          f"Ea-1 {float(bars[2]):.4f}, Ea-2 {float(bars[3]):.4f}")
for label, (top_main, top_eq) in moved.items():
    print(f"peak at {label}: main {float(top_main):.4f} eV, "
          f"equilibrated {float(top_eq):.4f} eV")
print(f"inhibited family without product: E* = {float(peak_without_product):.4f} eV")
print(f"inhibited family: dE*/dln pP = {float(by_pP):.5f} eV")
to_kj = e_charge * N_A / 1000
print(f"main peak in kJ/mol: {float(results['main'][0]) * to_kj:.1f}")
print("checks complete")
```

Printed output:

```
T = 500 K, pA = 1 bar, kT = 0.04309 eV
entropies (meV/K): activation 1 -1.2, activation 2 0.0, adsorption -1.5, total 0.0
main: alpha1 0.4, alpha2 0.3, e1 0.7, e2 0.8, dE -1.0 eV, pP 0 bar
mixed: alpha1 0.4, alpha2 0.3, e1 0.5, e2 0.9, dE -1.0 eV, pP 0 bar
equilibrated: alpha1 0.4, alpha2 0.3, e1 0.4, e2 1.3, dE -1.0 eV, pP 0 bar
inhibited: alpha1 0.4, alpha2 0.3, e1 1.1, e2 0.9, dE -0.2 eV, pP 1 bar
main family, no product: E (eV), turnover (1/s), coverage
   -1.7  6.877e+02  9.999e-01
   -1.4  5.470e+03  9.849e-01
   -1.1  1.492e+04  3.326e-01
   -0.8  1.373e+03  3.791e-03
   -0.5  8.435e+01  2.884e-05
    0.2  5.671e-02  1.482e-10
    1.1  4.534e-08  2.250e-19
slope strong, E = -1.7 eV: 0.2999 per kT, limit 0.3 = 3.02 decades/eV
slope weak, irreversible, E = -0.5 eV: -0.4028 per kT, limit -0.4 = -4.03 decades/eV
slope weak, equilibrated, E = 1.1 eV: -0.6995 per kT, limit -0.7 = -7.06 decades/eV
bend of weak leg: E = 0.1667 eV
inhibited family, strong slope at -1.45 eV: 0.5999 per kT
order in A: strong leg 0.00012, weak leg 0.99997
main peak: E* = -1.1606 eV, coverage 0.5714, turnover 1.681e+04 1/s
  equilibrated share f = 0.00017
  dE*/dln pA = 0.06155 eV, dE*/dT = -1.7499 meV/K
  barriers (eV): Ea1 0.2358, Ea2 0.8482, Ea-1 1.3963, Ea-2 0.6876
mixed peak: E* = -0.8029 eV, coverage 0.6535, turnover 2.278e+04 1/s
  equilibrated share f = 0.68388
  dE*/dln pA = 0.04760 eV, dE*/dT = -1.6756 meV/K
  barriers (eV): Ea1 0.1788, Ea2 0.8409, Ea-1 0.9817, Ea-2 1.0380
equilibrated peak: E* = -0.7865 eV, coverage 0.7000, turnover 2.541e+00 1/s
  equilibrated share f = 1.00000
  dE*/dln pA = 0.04309 eV, dE*/dT = -1.5730 meV/K
  barriers (eV): Ea1 0.0854, Ea2 1.2360, Ea-1 0.8719, Ea-2 1.4494
inhibited peak: E* = -0.9323 eV, coverage 0.4015, turnover 2.595e-01 1/s
  dE*/dln pA = 0.00026 eV, dE*/dT = -1.4632 meV/K
  barriers (eV): Ea1 0.7271, Ea2 1.1197, Ea-1 1.6594, Ea-2 0.3874
peak at 500 K, 1 bar: main -1.1606 eV, equilibrated -0.7865 eV
peak at 500 K, 10 bar: main -1.0189 eV, equilibrated -0.6873 eV
peak at 550 K, 1 bar: main -1.2481 eV, equilibrated -0.8652 eV
inhibited family without product: E* = -1.2463 eV
inhibited family: dE*/dln pP = 0.04290 eV
main peak in kJ/mol: -112.0
checks complete
```
